# Real-space transfer: emission time and negative differential mobility

**Conventions.** Layer 1 (width $d_1$, mass $m_1$, mobility $\mu_1$) has the lower conduction-band edge, the energy zero. Layer 2 ($d_2$, $m_2$, $\mu_2<\mu_1$) has its edge at $\Delta E_c>0$. The layers share one plane interface, with normal $z$. The field $F>0$ lies along the layers, and $v>0$ is the speed of electron drift. The elementary charge is $q>0$.

**Premises.** Bands are parabolic, isotropic and flat across each layer, with bulk densities of states. Electrons are non-degenerate and Maxwellian at temperature $T_e$. The shift of the distribution by drift is left out. Each layer has a uniform density $n_i$, so its sheet density is $N_i=n_id_i$. Abbreviations:

$$x=\frac{\Delta E_c}{kT_e},\qquad \beta=\frac{\mu_1}{\mu_2}>1 .$$

## Problem 1. Density and one-way flux

Find the density in a layer of mass $m$ and band edge $E$ at Fermi level $E_F$, and the number of electrons that strike unit area of one face per unit time.

**Solution.** With two spins per phase-space cell $h^3$,

$$n=\frac{2}{h^3}e^{(E_F-E)/kT_e}\int_0^\infty 4\pi p^2e^{-p^2/2mkT_e}\,dp
=2\left(\frac{2\pi mkT_e}{h^2}\right)^{3/2}e^{(E_F-E)/kT_e}. \tag{1}$$

For the flux, average $p_z/m$ over the momenta that point at the face:

$$\Gamma=n\,\frac{\int_0^\infty (p_z/m)\,e^{-p_z^2/2mkT_e}dp_z}{\int_{-\infty}^{\infty}e^{-p_z^2/2mkT_e}dp_z}
=n\sqrt{\frac{kT_e}{2\pi m}}. \tag{2}$$

## Problem 2. Emission time

The interface is elastic, and every electron that strikes it from layer 2 enters layer 1. Find the escape rate $1/\tau_1$ per electron of layer 1.

**Solution.** The flux $1\to2$ depends on the distribution in layer 1. It therefore equals the flux that would flow if layer 2 were in equilibrium with layer 1 at the same $T_e$ and $E_F$. In that equilibrium, detailed balance equates it to the flux $2\to1$:

$$\Gamma_{1\to2}=n_2^{\rm eq}\sqrt{\frac{kT_e}{2\pi m_2}},\qquad
\frac{n_2^{\rm eq}}{n_1}=\left(\frac{m_2}{m_1}\right)^{3/2}e^{-\Delta E_c/kT_e}.$$

The density ratio follows from (1). Divide the flux by $N_1=n_1d_1$ and use $m_2^{3/2}m_2^{-1/2}=m_2$:

$$\boxed{\frac1{\tau_1}=\frac1{d_1}\,\frac{m_2}{m_1}\sqrt{\frac{kT_e}{2\pi m_1}}\;e^{-\Delta E_c/kT_e}} \tag{3}$$

This is the rate for one interface. Two identical open interfaces double it. The return rate follows directly from (2):

$$\frac1{\tau_2}=\frac1{d_2}\sqrt{\frac{kT_e}{2\pi m_2}}. \tag{4}$$

## Problem 3. Conserved transverse momentum

Replace the transmission premise of Problem 2: the interface now conserves the momentum $\mathbf p_t$ parallel to it, and transmits with probability 1 whenever a propagating state exists on both sides. Find the change in (3) for $\gamma=m_1/m_2<1$.

**Solution.** Let $u=p_t^2/(2m_1kT_e)$. In units of $kT_e$, the total energy must exceed $u$ for propagation in layer 1 and $x+\gamma u$ for propagation in layer 2. Since $v_z\,dp_z=dE$ at fixed $\mathbf p_t$,

$$\Gamma_{1\to2}=\frac{4\pi m_1(kT_e)^2}{h^3}e^{E_F/kT_e}\int_0^\infty e^{-\max(u,\;x+\gamma u)}\,du .$$

The two thresholds cross at $u^*=x/(1-\gamma)$. Below $u^*$ the second is larger, above it the first:

$$\int_0^\infty e^{-\max(u,\,x+\gamma u)}du=\frac{e^{-x}}{\gamma}\left(1-e^{-\gamma u^*}\right)+e^{-u^*}=\frac{e^{-x}}{\gamma}\,C,$$

$$C=1-(1-\gamma)\exp\!\left(-\frac{\gamma x}{1-\gamma}\right). \tag{5}$$

The second step used $u^*=x+\gamma u^*$. Setting $C=1$ recovers (3), so the new premise multiplies (3) by $C$, with $\gamma<C<1$. The missing part belongs to electrons of layer 2 whose $p_t$ is too large for a propagating state in layer 1. Detailed balance gives the return rate (4) the same factor $C$.

For $\gamma\ge1$ the second threshold is larger at every $u$. The integral is then $e^{-x}/\gamma$, and $C=1$.

## Problem 4. Population ratio

All $N=N_1+N_2$ electrons start in layer 1 at fixed $T_e$. Both layers have the same $T_e$, and no electrons enter or leave the pair. Find $N_2(t)$ and the steady ratio $R=N_2/N_1$.

**Solution.** The balance is

$$\frac{dN_2}{dt}=\frac{N-N_2}{\tau_1}-\frac{N_2}{\tau_2}.$$

With $N_2(0)=0$,

$$N_2(t)=N\,\frac{\tau_2}{\tau_1+\tau_2}\left[1-e^{-(1/\tau_1+1/\tau_2)t}\right].$$

At long times $N_2/N_1=\tau_2/\tau_1$. Equations (3) and (4) give

$$\boxed{R=\frac{d_2}{d_1}\left(\frac{m_2}{m_1}\right)^{3/2}e^{-\Delta E_c/kT_e}} \tag{6}$$

A factor $C$ common to both rates cancels in $R$, though it slows the approach to the steady state.

## Problem 5. Condition for negative differential mobility

Both layers conduct in parallel in the steady state (6), with $\mu_1$ and $\mu_2$ independent of $F$. When does the mean drift velocity $v$ fall as $F$ rises?

**Solution.** The mean over all electrons is

$$v=\bar\mu F,\qquad \bar\mu=\frac{\mu_1+R\mu_2}{1+R}. \tag{7}$$

Differentiate the logarithm:

$$\frac{d\ln\bar\mu}{d\ln R}=\frac{R\mu_2}{\mu_1+R\mu_2}-\frac{R}{1+R}=-g,\qquad
g=\frac{R(\mu_1-\mu_2)}{(1+R)(\mu_1+R\mu_2)} .$$

Hence $d\ln v/d\ln F=1-g\,d\ln R/d\ln F$, and $dv/dF<0$ requires

$$\boxed{\frac{R(\mu_1-\mu_2)}{(1+R)(\mu_1+R\mu_2)}\;\frac{d\ln R}{d\ln F}>1} \tag{8}$$

With $\Delta E_c$, widths and masses fixed, (6) gives

$$\frac{d\ln R}{d\ln F}=x\,\frac{d\ln T_e}{d\ln F}. \tag{9}$$

## Problem 6. The most favourable population ratio

For given $\beta$, which $R$ makes $g$ largest, and how fast must $R$ then rise with field?

**Solution.** Divide numerator and denominator of $g$ by $R\mu_2$:

$$g=\frac{\beta-1}{1+\beta+R+\beta/R}.$$

By the inequality of arithmetic and geometric means, $R+\beta/R\ge2\sqrt\beta$, with equality at $R=\sqrt\beta$. Therefore

$$g\le g_{\max}=\frac{\beta-1}{(1+\sqrt\beta)^2}=\frac{\sqrt\beta-1}{\sqrt\beta+1}. \tag{10}$$

Condition (8) can hold only if

$$\frac{d\ln R}{d\ln F}>\frac{\sqrt\beta+1}{\sqrt\beta-1}.$$

The right side exceeds 1, so $R$ must rise faster than in proportion to $F$.

## Problem 7. Closing the condition with an energy balance

Electrons in both layers lose energy to a lattice at $T_L$ with one constant relaxation time $\tau_E$. Express (8) through $T_e$ alone.

**Solution.** In the steady state, the mean power gained per electron equals the mean power lost:

$$q\bar\mu F^2=\frac{3k(T_e-T_L)}{2\tau_E}. \tag{11}$$

Solve for $F$, then use $v=\bar\mu F$:

$$F=\sqrt{\frac{3k(T_e-T_L)}{2q\tau_E\bar\mu}},\qquad
v=\sqrt{\frac{3k(T_e-T_L)\bar\mu}{2q\tau_E}}. \tag{12}$$

Put $a=T_e/(T_e-T_L)$. Since $d\ln\bar\mu/d\ln T_e=-gx$,

$$\frac{d\ln F}{d\ln T_e}=\frac{a+gx}{2},\qquad \frac{d\ln v}{d\ln T_e}=\frac{a-gx}{2}.$$

The first slope is positive, so $F$ rises with $T_e$. The left side of (8), called $Q$, becomes

$$Q=\frac{2gx}{a+gx},$$

and $Q>1$ is equivalent to

$$\boxed{g\,\frac{\Delta E_c}{kT_e}>\frac{T_e}{T_e-T_L}} \tag{13}$$

The right side exceeds 1 and $g\le g_{\max}$, so (13) also requires $kT_e<g_{\max}\Delta E_c$. The relaxation time $\tau_E$ sets the scales of $F$ and $v$ but drops out of (13).

## Problem 8. InGaAs/InAlAs structure with parallel conduction

Take a model structure with an InGaAs channel as layer 1 and an InAlAs layer as layer 2. Its band order and all its parameters are assumed:

- $m_1=$ 0.04 $m_e$ and $m_2=$ 0.08 $m_e$, with $m_e$ the free-electron mass
- $d_1=$ 20 nm and $d_2=$ 200 nm
- $\Delta E_c=$ 0.5 eV
- $\mu_1=$ 6000 cm²/(V s) and $\mu_2=$ 200 cm²/(V s)
- $\tau_E=$ 1 ps

The lattice is at 300 K. The outer faces are closed, and both layers are contacted at source and drain. Where does negative differential mobility set in?

**Solution.** The mobility ratio is $\beta=$ 30.0, and the prefactor of $R$ in (6) is 28.3. Equality in (13) is an equation for $T_e$ alone. Its root at the onset is

$$T_e=T_{\rm on},\qquad g(T_{\rm on})\,\frac{\Delta E_c}{kT_{\rm on}}=\frac{T_{\rm on}}{T_{\rm on}-T_L},$$

with $T_{\rm on}=$ 1429 K. Equations (6), (12) and the expression for $Q$ give the table. Its second row is the onset.

| $T_e$ (K) | $R$ | $Q$ | $F$ (kV/cm) | $v$ (10⁷ cm/s) |
|---|---|---|---|---|
| 900 | 0.0448 | 0.302 | 3.67 | 2.11 |
| 1430 | 0.487 | 1.00 | 5.97 | 2.45 |
| 2000 | 1.55 | 1.16 | 9.43 | 2.33 |
| 2500 | 2.78 | 1.14 | 12.8 | 2.22 |

At the onset $Q$ passes through 1 and $v$ has a local maximum. In the last two rows $Q>1$: the field is higher than at the onset and the velocity lower. The bound $kT_e<g_{\max}\Delta E_c$ places any negative slope of this model below $T_e=$ 4010 K.

## Problem 9. The same structure with a biased collector

Now a collector behind the InAlAs layer takes every electron that enters this layer, so none return. The top of the barrier stays at the interface, at height $\Delta E_c$. The channel has length $L$ and width $W$. Its field $F$, temperature $T_e$ and velocity $v=\mu_1F$ are uniform, diffusion along it is left out, and the sheet density $N_0$ at the source is fixed. With the transmission premise of Problem 2, when does the drain current fall as the drain voltage $V_D=FL$ rises?

**Solution.** Let $y$ be the distance from the source. Continuity gives

$$v\,\frac{dN_1}{dy}=-\frac{N_1}{\tau_1}\quad\Rightarrow\quad N_1(y)=N_0e^{-y/v\tau_1}.$$

The drain receives

$$I_D=qWN_0v\,e^{-\ell},\qquad \ell=\frac{L}{v\tau_1}, \tag{14}$$

and the collector receives the rest, $qWN_0v(1-e^{-\ell})$.

Let $s=d\ln T_e/d\ln F$. From (3), $d\ln(1/\tau_1)/d\ln T_e=\tfrac12+x$. Hence, at fixed $L$,

$$\frac{d\ln I_D}{d\ln V_D}=1-\ell\left[s\left(\tfrac12+x\right)-1\right]. \tag{15}$$

The drain current falls when

$$\boxed{\ell\left[s\left(\tfrac12+x\right)-1\right]>1} \tag{16}$$

When the bracket is positive, this sets a least channel length

$$L_{\min}=\frac{v\tau_1}{s(\tfrac12+x)-1}.$$

**Numbers.** Keep the parameters of Problem 8 for the layers. Further assumed values are $L=$ 1000 nm and an operating point with $F=$ 6000 V/cm, $T_e=$ 1200 K and $s=$ 0.6. The energy balance (11) is not used here, because emitted electrons also carry energy out of the channel.

- Barrier in thermal units: $x=$ 4.84.
- Emission time from (3): $\tau_1=$ 4.68 ps.
- Decay length along the channel: $v\tau_1=$ 1680 nm.
- Fraction of the source current that reaches the drain: $e^{-\ell}=$ 0.552.
- Least length: $L_{\min}=$ 765 nm, shorter than $L$.
- Logarithmic slope (15): −0.307, so the drain current falls with drain voltage.

If the interface conserves transverse momentum instead, (5) gives $C=$ 0.9960 at this operating point, and the emission time becomes $\tau_1/C=$ 4.70 ps.